\section*{Charge on a Small Grain in a Sputtering Plasma}

\section*{The question}

A spherical copper grain of diameter \(1.00\,\mu\mathrm{m}\) floats in the argon plasma of a magnetron sputtering source. The electrostatic potential just outside its surface is \(V=-7.00\) V relative to the nearby quasi-neutral plasma, whose potential is taken as zero. The grain radius is \(a\), its net charge is \(Q\), and \(e>0\) is the elementary charge. Excess electrons are counted relative to the neutral grain.

Take the following round values for the plasma: density \(n_0=10^{10}\,\mathrm{cm^{-3}}\), electron temperature 3 eV and ion temperature 0.05 eV. The symbols \(T_e\) and \(T_i\) denote these temperatures divided by \(e\), so that \(T_e=3\) V and \(T_i=0.05\) V.

\section*{Part (a): the potential of a charged sphere}

\textbf{Question.} Ignore the charge of the surrounding plasma. Starting from Coulomb's law, find the potential inside and outside the grain in terms of \(Q\).

\textbf{Answer.} Try a uniform distribution of \(Q\) over the surface. Let \(r\) be the distance of the field point from the centre, and \(c\) the cosine of the angle between the field point and a surface element. The fraction of the charge between \(c\) and \(c+dc\) is \(dc/2\), and its distance from the field point is \(\sqrt{r^2+a^2-2arc}\). Hence
\begin{align}
\phi(r)&=\frac{Q}{4\pi\varepsilon_0}\,\frac12\int_{-1}^{1}\frac{dc}{\sqrt{r^2+a^2-2arc}}\\
&=\frac{Q}{4\pi\varepsilon_0}\,\frac12\left[-\frac{1}{ar}\sqrt{r^2+a^2-2arc}\,\right]_{c=-1}^{c=1}\\
&=\frac{Q}{4\pi\varepsilon_0}\,\frac{(r+a)-|r-a|}{2ar}.
\end{align}
For \(r<a\) the numerator is \(2r\); for \(r>a\) it is \(2a\). Therefore
\begin{equation}
\phi=\frac{Q}{4\pi\varepsilon_0 a}\quad(r\le a),\qquad
\phi=\frac{Q}{4\pi\varepsilon_0 r}\quad(r\ge a).
\end{equation}

The interior potential is constant, as a conductor in equilibrium requires. No other distribution of the same total charge will do. The difference of two such distributions would have zero total charge and a constant surface potential \(V_d\). Its field energy would be \(\tfrac12V_d\times0=0\), so its field, and with it its surface charge, would vanish.

\section*{Part (b): the number of electrons}

\textbf{Question.} Find the number \(N\) of excess electrons. How does an error in the diameter or in the reference potential affect it?

\textbf{Answer.} Setting \(\phi(a)=V\) gives \(Q=4\pi\varepsilon_0aV\). Since \(V\) is negative, so is \(Q\), and \(Q=-Ne\). Thus
\begin{equation}
N=\frac{4\pi\varepsilon_0a|V|}{e}.
\end{equation}
The radius is \(a=0.50\,\mu\mathrm{m}\), and the capacitance is \(4\pi\varepsilon_0a=55.63\) aF. The charge is
\begin{equation}
Q=(55.63\times10^{-18}\,\mathrm{F})(-7.00\,\mathrm{V})
=-3.894\times10^{-16}\,\mathrm{C}=-0.389\,\mathrm{fC}.
\end{equation}
One electron changes the potential by \(e/(4\pi\varepsilon_0a)=2.880\) mV, so
\begin{equation}
N=\frac{7.00\,\mathrm{V}}{2.880\times10^{-3}\,\mathrm{V}}\simeq2431,
\end{equation}
or 2400 to two figures.

In Hartree atomic units \(4\pi\varepsilon_0=e=1\), and the formula becomes \(N=a|V|\). With \(a=9448.6\) bohr and \(|V|=0.257245\) hartree per elementary charge, the product is again 2431.

The number is proportional to both \(a\) and \(|V|\). A diameter 10\% too large makes \(N\) 10\% too large. Putting the diameter in place of the radius would double the answer to 4861. A shift of 1 V in the reference potential changes \(N\) by \(2431/7\simeq347\), so a potential measured from the chamber wall must first be converted to one measured from the local plasma. The work function of copper is not added to \(V\), because \(V\) is the electrostatic potential just outside the metal.

\section*{Part (c): the effect of charge in the plasma}

\textbf{Question.} The plasma around the grain has a spherically symmetric charge density \(\rho(r)\). Show how \(Q\) changes when \(V\) is held fixed, and give the sign of the change if \(\rho\ge0\).

\textbf{Answer.} A plasma shell of radius \(r>a\) and thickness \(dr\) holds charge \(4\pi r^2\rho\,dr\). The grain lies inside this shell, where by part (a) the shell's potential is constant:
\begin{equation}
d\phi=\frac{4\pi r^2\rho\,dr}{4\pi\varepsilon_0r}=\frac{\rho\,r\,dr}{\varepsilon_0}.
\end{equation}
Adding the grain's own potential and those of all the shells gives
\begin{equation}
V=\frac{Q}{4\pi\varepsilon_0a}+\frac1{\varepsilon_0}\int_a^\infty\rho\,r\,dr.
\end{equation}
Multiplication by \(4\pi\varepsilon_0a\) and rearrangement give
\begin{equation}
Q=4\pi\varepsilon_0aV-4\pi a\int_a^\infty\rho\,r\,dr.
\end{equation}
For \(V<0\) and \(\rho\ge0\) both terms are negative or zero, so
\begin{equation}
|Q|=4\pi\varepsilon_0a|V|+4\pi a\int_a^\infty\rho\,r\,dr
\ \ge\ 4\pi\varepsilon_0a|V|.
\end{equation}
The positive cloud raises the potential of the grain. More electrons are then needed to hold the grain at the same negative \(V\).

\section*{Part (d): how much charge the plasma can supply}

\textbf{Question.} Write \(w=-\phi\ge0\). Assume Boltzmann electrons, \(n_e=n_0e^{-w/T_e}\), and collisionless ions that arrive from a distant Maxwellian plasma. Ignore absorption by the grain. Find the ion density and show that \(0\le\rho/\varepsilon_0\le w/L^2\), with a length \(L\) to be determined.

\textbf{Answer.} Let \(M\) be the ion mass. Without collisions the distribution function is constant along an orbit, and the energy \(\tfrac12Mv^2-ew\) is conserved. An ion from the distant plasma has non-negative energy, so at potential \(-w\) its speed is at least \(\sqrt{2ew/M}\). Take all such orbits to be filled, although a centrifugal barrier may close some of them to ions from far away, and define \(\eta=w/T_i\) and \(s=v/\sqrt{2eT_i/M}\). The Maxwellian factor becomes \(e^{\eta-s^2}\), and
\begin{equation}
\frac{n_i}{n_0}=\frac4{\sqrt\pi}\,e^\eta\int_{\sqrt\eta}^\infty s^2e^{-s^2}ds.
\end{equation}
Integrating by parts, with \(se^{-s^2}\) as the derivative of \(-\tfrac12e^{-s^2}\),
\begin{align}
\int_{\sqrt\eta}^\infty s^2e^{-s^2}ds
&=\frac{\sqrt\eta}{2}e^{-\eta}+\frac12\int_{\sqrt\eta}^\infty e^{-s^2}ds\\
&=\frac{\sqrt\eta}{2}e^{-\eta}+\frac{\sqrt\pi}{4}\operatorname{erfc}\sqrt\eta,
\end{align}
so that
\begin{equation}
\frac{n_i}{n_0}=g(\eta)=2\sqrt{\frac{\eta}{\pi}}+e^\eta\operatorname{erfc}\sqrt\eta.
\end{equation}

To bound \(g\), differentiate it:
\begin{equation}
g'(\eta)=\frac1{\sqrt{\pi\eta}}+e^\eta\operatorname{erfc}\sqrt\eta-\frac1{\sqrt{\pi\eta}}
=e^\eta\operatorname{erfc}\sqrt\eta.
\end{equation}
Putting \(s=\sqrt\eta+t\) in the integral for erfc gives
\begin{equation}
g'(\eta)=\frac2{\sqrt\pi}\int_0^\infty e^{-2\sqrt\eta\,t-t^2}dt,
\end{equation}
which is positive and at most \((2/\sqrt\pi)(\sqrt\pi/2)=1\). Since \(g(0)=1\), it follows that \(1\le g\le1+\eta\).

For the electrons, \(1-x\le e^{-x}\le1\) when \(x\ge0\). Hence \(n_i\ge n_0\ge n_e\), so \(\rho=e(n_i-n_e)\ge0\). In the other direction,
\begin{equation}
\rho\le en_0\left[\left(1+\frac{w}{T_i}\right)-\left(1-\frac{w}{T_e}\right)\right]
=en_0w\left(\frac1{T_i}+\frac1{T_e}\right).
\end{equation}
The stated inequality therefore holds with
\begin{equation}
\frac1{L^2}=\frac{en_0}{\varepsilon_0}\left(\frac1{T_i}+\frac1{T_e}\right).
\end{equation}
The electron and ion screening lengths, \(\sqrt{\varepsilon_0T_e/(en_0)}\) and \(\sqrt{\varepsilon_0T_i/(en_0)}\), are 128.8 and \(16.6\,\mu\mathrm{m}\). Their inverse squares add, giving \(L=16.5\,\mu\mathrm{m}\). The cold ions set this length.

\section*{Part (e): limits on the electron number}

\textbf{Question.} Show that \(|Q|\) lies between \(4\pi\varepsilon_0a|V|\) and \((1+a/L)\) times that value. Evaluate the limits, and comment on the use of linear screening when \(|V|\) exceeds both \(T_e\) and \(T_i\).

\textbf{Answer.} The lower limit follows from part (c), because \(\rho\ge0\). For the upper limit, Poisson's equation \(\nabla^2\phi=-\rho/\varepsilon_0\) gives \(\nabla^2w=\rho/\varepsilon_0\le w/L^2\). Compare \(w\) with the function \(y\) that satisfies the linear equation \(\nabla^2y=y/L^2\) with the same boundary values, \(|V|\) at \(r=a\) and zero far away. In spherical symmetry the linear equation reads \((ry)''=ry/L^2\), and its decaying solution is
\begin{equation}
y=|V|\,\frac ar\,e^{-(r-a)/L},\qquad
-y'(a)=|V|\left(\frac1a+\frac1L\right).
\end{equation}

Let \(d=w-y\). Then \(d\) vanishes at both ends and \(\nabla^2d\le d/L^2\). If \(d\) were negative anywhere, it would have a negative minimum. There \(d'=0\) and \(d''\ge0\), so \(\nabla^2d\ge0\); but the inequality requires \(\nabla^2d\le d/L^2<0\). This is a contradiction, so \(d\ge0\) everywhere. Since \(d(a)=0\), it follows that \(d'(a)\ge0\), that is, \(-w'(a)\le-y'(a)\).

The radial field at the surface is \(-\phi'(a)=w'(a)\), and Gauss's law gives \(|Q|=-4\pi\varepsilon_0a^2w'(a)\). Therefore
\begin{equation}
4\pi\varepsilon_0a|V|\le|Q|\le4\pi\varepsilon_0a|V|\left(1+\frac aL\right).
\end{equation}
Here \(a/L=0.50/16.49=0.030\), so \(N\) lies between 2431 and 2504 in this model.

Linear screening serves here as a bound, not as an approximation to the cloud. At the surface \(\eta=7/0.05=140\). The linear expression would give an ion density of \(141\,n_0\), whereas \(g(140)=13.4\). With the bound orbits empty, there are no ions slower than \(\sqrt{2ew/M}\), and at large \(\eta\) the second term of \(g\) is negligible, so the density grows only as \(2\sqrt{\eta/\pi}\). The electron density there is \(e^{-7/3}n_0=0.097\,n_0\).

A numerical solution of Poisson's equation with the full densities, and with \(w=0\) imposed at \(r=25L\), gives a charge 1.8\% above the isolated-sphere value, or \(N\simeq2475\). The figure 2400 is thus the isolated-sphere result to two figures. The screened value is about 3\% above 2400 and would itself round to 2500.

If \(L\) tends to infinity, the upper limit falls to the isolated-sphere value. If instead \(a\gg L\), the linear solution has \(|Q|\simeq4\pi\varepsilon_0a^2|V|/L\), the charge of a capacitor of area \(4\pi a^2\) and gap \(L\). The formula of part (b) is then no longer a useful estimate.

\section*{Part (f): the grain in a real source}

\textbf{Question.} Take a magnetic field of 20 mT, a gas pressure of 5 mTorr, a gas temperature of 400 K, an ion-neutral cross-section of \(10^{-14}\,\mathrm{cm^2}\) and a work function \(W=4.5\) eV. Assess field emission, the magnetic field, collisions and neighbouring grains. When would the estimate fail?

\textbf{Answer.}

\textit{Field emission.} From part (b), the surface field is \(F=|V|/a=14\,\mathrm{V/\mu m}=0.14\) MV/cm. An electron at the Fermi level meets a barrier \(W-eFx\) at distance \(x\) from the surface, which ends at \(X=W/(eF)\simeq0.32\,\mu\mathrm{m}\). With electron mass \(m\), the tunnelling probability varies as \(e^{-G}\), where
\begin{align}
G&=\frac{2\sqrt{2m}}{\hbar}\int_0^X\sqrt{W\left(1-\frac xX\right)}\,dx\\
&=\frac{2\sqrt{2m}}{\hbar}\,\frac23X\sqrt W
=\frac{4\sqrt{2m}\,W^{3/2}}{3\hbar eF}\simeq4.7\times10^3.
\end{align}
The true potential energy drops by \(e|V|x/(a+x)\), which is less than \(eFx\). The real barrier is therefore higher and wider, and its exponent is about \(1.0\times10^4\). The image force subtracts \(e^2/(16\pi\varepsilon_0x)\) from the barrier. The sum \(eFx+e^2/(16\pi\varepsilon_0x)\) is least when its two terms are equal, and its value is then \(\sqrt{e^3F/(4\pi\varepsilon_0)}=0.14\) eV. This lowers the top of the barrier by 3\% of \(W\) and leaves it hundreds of nanometres wide. Field emission from a smooth grain is negligible.

\textit{Magnetic field.} An electron with the rms perpendicular speed \(\sqrt{2eT_e/m}\) has a gyroradius \(mv/(eB)=292\,\mu\mathrm{m}\), which is 584 times \(a\). The field \(B\) does not appear in the relation between \(Q\) and \(V\) of part (b). It can change the currents that charge the grain, and so change \(V\), which is given here.

\textit{Collisions.} The gas density is \(n_g=p/(k_BT_g)\). With cross-section \(\sigma\), and with the motion of the gas atoms ignored, the ion mean free path is \(1/(n_g\sigma)=8.3\) mm, about 500 times \(L\). Few arriving ions therefore collide near the grain. A rare collision there can still leave an ion on a bound orbit. Later collisions empty these orbits again, so a longer free path slows both the gain and the loss, and does not by itself make the number of trapped ions small. Such trapped ions add positive charge and would raise \(|Q|\) at fixed \(V\); the upper limit of part (e) does not include them.

\textit{Neighbouring grains.} The grains together hold 1\% as much negative charge as the plasma electrons when their density is \(0.01\,n_0/N=4.1\times10^4\,\mathrm{cm^{-3}}\). The typical spacing, the inverse cube root of this density, is about \(290\,\mu\mathrm{m}\), or \(18L\). At much higher dust densities the grains deplete the electrons, and the plasma can no longer be treated as given.

\textit{Comparison with practice.} The plasma values are rough but reasonable for the region away from the target of a copper magnetron, and a surface potential of a few volts negative suits electrons of a few eV. Close to the target the density may be about a hundred times higher. At fixed temperatures and fixed \(V\), \(L\) is then ten times shorter, and the upper limit on the screening correction rises from 3\% to 30\%. Real grains also need not be spheres, and an uncertain size enters \(N\) in direct proportion. The symmetric ion cloud also needs a weak electric field in the plasma. A field of 30 V/m, or 3 V over 10 cm, gives an ion about 0.25 eV over one mean free path, five times the ion temperature assumed here, and the ions then drift past the grain. In the sheath next to an electrode there is no quasi-neutral plasma beside the grain, and ions stream past it in one direction. Neither the reference potential nor the symmetric cloud assumed here then applies.

The numerical output lists the inputs and the main results; the remaining numbers follow from them by simple arithmetic.

\section*{Calculated quantities}
\begin{verbatim}
Grain diameter: 1.00 um
Grain radius: 0.50 um
Surface potential: -7.00 V
Grain capacitance: 55.633 aF
Grain charge: -0.3894 fC
Excess electrons: 2430.6
Excess electrons, two figures: 2400
Radius in Hartree units: 9448.63 bohr
Potential in Hartree units: 0.257245 hartree/e
Excess electrons via Hartree units: 2430.6
Wrong answer if diameter replaces radius: 4861.2
Potential step per electron: 2.880 mV
Electron temperature: 3.00 eV
Ion temperature: 0.050 eV
Plasma density: 1.00e+10 cm^-3
Electron screening length: 128.76 um
Ion screening length: 16.62 um
Combined screening length: 16.49 um
Ion density at surface / distant: 13.399
Electron density at surface / distant: 0.0970
Upper bound on screening increase: 3.033 %
Nonlinear screening increase: 1.842 %
Electrons with nonlinear screening: 2475.4
Electrons at screening upper bound: 2504.3
Surface field: 0.140 MV/cm
Work function: 4.50 eV
Tunnelling exponent, triangle: 4657.7
Tunnelling exponent, Coulomb barrier: 10231.9
Image-force barrier lowering: 0.142 eV
Magnetic field: 20.0 mT
Electron gyroradius: 292.0 um
Gyroradius / grain radius: 584.1
Gas pressure: 5.0 mTorr
Gas temperature: 400 K
Ion-neutral cross-section: 1.0e-14 cm^2
Ion mean free path: 8.28 mm
Mean free path / screening length: 502.5
Dust density holding 1% of electron charge: 4.11e+04 cm^-3
\end{verbatim}
